Screened structure constants and representation-independent energies in tight-binding LMTO

**1. Definitions and conventions**

Consider non-overlapping spheres at sites R, with a spherical potential in each. Between the spheres the kinetic energy is set to zero, so the wave function there obeys Laplace's equation at every energy E. This is the model behind the simplest linear muffin-tin orbital (LMTO) method. A channel i = (R, L), with L = (l, m), is one angular-momentum component at one site. A finite set of low l is kept. Higher components of a wave inside a sphere continue to obey Laplace's equation.

With a fixed length w and real orthonormal spherical harmonics Y_L, the two zero-energy solutions about a site are

K = (w/r)^(l+1) Y_L, J = (r/w)^l Y_L / [2(2l+1)].

K is irregular at its own site and decays at large distance. About another site R' it is regular, so within the distance from R' to R it can be expanded in the functions J. The coefficients define the structure matrix S:

K_RL = −Σ_L' J_R'L' S_R'L',RL (about R' ≠ R).

The on-site blocks of S are zero. For two s channels at distance d, K = (w/r) Y_s has the value (w/d) Y_s at the other site, and J = Y_s/2, so

S_ss = −2w/d.

For products of radial functions we use the Wronskian W{f,g} = r²(f g' − f' g). Since K' = −(l+1)K/r and J' = lJ/r,

W{K,J} = r²·(2l+1)KJ/r = r(2l+1)·(w/r)/[2(2l+1)] = w/2.

Inside a sphere of radius s, let φ(E,r) be the regular radial solution. Matching value and slope at s continues it outside as

φ → aK − bJ.

Taking Wronskians with J and K at r = s gives

W{φ,J} = aW{K,J} = aw/2,
W{φ,K} = −bW{J,K} = bw/2.

The potential function is the ratio

P = b/a = W{φ,K}/W{φ,J}.

We read a, b and P as diagonal matrices over the channels. S depends on the positions of the sites, P on the potentials and the energy. The normalization of φ is chosen so that a and b are finite and smooth in E; they cannot vanish together, because φ would then vanish identically.

**2. The energy condition**

Outside the spheres write the wave function as a superposition of the K_i with coefficients u_i. About a given site it contains the site's own K and the tails of all others:

Ku − J(Su).

Inside, the solution is φ with an amplitude c, whose continuation is (aK − bJ)c. K and J are linearly independent, so their coefficients must agree separately:

u = ac, Su = bc.

Substituting the first into the second gives

(b − Sa)c = 0.

An eigenenergy is therefore a zero of det(b − Sa). When every element of a is nonzero, c = a⁻¹u and the condition becomes

(P − S)u = 0.

The two matrices are related by (P − S)a = b − Sa, so that

det(P − S) = det(b − Sa)/det a. (1)

The form b − Sa has no poles. The form P − S has a pole wherever an element of a vanishes. This difference decides what can be said about the zeros.

**3. Screening the envelopes**

Choose a real diagonal matrix α, independent of energy, and replace the tail function by

J^α = J − αK.

We look for new envelopes K^α, superpositions of the old ones, whose expansion about every site has the old form with J^α in place of J:

K^α = K − J^α S^α. (2)

Here S^α may have on-site blocks. Insert the definition of J^α:

K − J^α S^α = K(1 + αS^α) − J S^α.

The coefficient of K shows which superposition is needed: its coefficient matrix is 1 + αS^α. The tails of that superposition are −JS(1 + αS^α). Equating the coefficients of J gives

S^α = S(1 + αS^α),
(1 − Sα)S^α = S,
S^α = (1 − Sα)⁻¹S.

From (1 − Sα)S = S − SαS = S(1 − αS), multiplication by the two inverses gives the equivalent form

S^α = S(1 − αS)⁻¹. (3)

This requires 1 − αS to be invertible. The determinants of 1 − αS and 1 − Sα are equal, so one condition serves both forms. If S is symmetric, as shown in part 6, the transpose of (3) is (1 − Sα)⁻¹S, which is S^α again; S^α is then symmetric too.

The superposition matrix simplifies:

1 + αS^α = [(1 − αS) + αS](1 − αS)⁻¹ = (1 − αS)⁻¹.

A wave with coefficients u^α in the screened envelopes has u = (1 − αS)⁻¹u^α in the bare ones. Hence

u^α = (1 − αS)u. (4)

**4. Screening the potential function**

The radial solution itself has not changed. Substitute J = J^α + αK in its continuation:

aK − bJ = (a − αb)K − bJ^α.

The new coefficients are a^α = a − αb and b^α = b. Their ratio is P^α = b/(a − αb), and its reciprocal is

1/P^α = a/b − α = 1/P − α. (5)

Equivalently, P^α = P/(1 − αP), which also covers P = 0. The same α shifts the reciprocal potential function and screens the structure matrix, because both follow from one change of J.

Screening can be done in stages. Let β = α + δ. From (3),

1 − δS^α = [(1 − αS) − δS](1 − αS)⁻¹ = (1 − βS)(1 − αS)⁻¹.

Therefore

S^α(1 − δS^α)⁻¹ = S(1 − αS)⁻¹(1 − αS)(1 − βS)⁻¹ = S^β,

while (5) gives 1/P^β = 1/P^α − δ. The bare representation has no special role in the algebra.

**5. Which zeros are independent of α**

Diagonal matrices commute, so (5) gives (1 − Pα)P^α = P, and (3) gives S^α(1 − αS) = S. Hence

(1 − Pα)(P^α − S^α)(1 − αS)
= P(1 − αS) − (1 − Pα)S
= P − PαS − S + PαS
= P − S. (6)

Taking determinants,

det(P − S) = det(1 − Pα) det(P^α − S^α) det(1 − αS).

At an energy where P is finite and both outer factors are nonzero, the two secular determinants vanish together. The zeros are representation independent under these conditions. Without them the statement can fail, because a zero may coincide with a pole.

The pole-free matrix removes the exception. Multiply its screened version by 1 − Sα and use (1 − Sα)S^α = S:

(1 − Sα)[b − S^α(a − αb)]
= b − Sαb − Sa + Sαb
= b − Sa.

Thus

b − S^αa^α = (1 − Sα)⁻¹(b − Sa). (7)

The prefactor is invertible and independent of energy. The two determinants differ by a nonzero constant factor, so they have the same zeros, each of the same order. The null vectors c are also the same: c is the amplitude of the physical solution inside the spheres, which cannot depend on how the outside is described. The only requirement is that 1 − αS be invertible.

Equation (1) holds in the screened representation as well:

det(P^α − S^α) = det(b − S^αa^α)/det a^α.

A zero of a^α = a − αb normally produces a pole of this determinant. There a = αb, so the continuation of φ is

αbK − bJ = −bJ^α.

The pole marks an energy at which one sphere's solution continues into the pure tail function. This is a property of one potential and of α, and not an eigenstate of the cluster. If an eigenenergy falls on such a point, numerator and denominator both vanish and the zero can disappear from the ratio.

In a crystal the same algebra holds at each Bloch vector where the lattice sum for S is finite and 1 − αS is invertible, since (6) and (7) nowhere use the symmetry of S.

**6. Hard spheres and the existence of the inverse**

A physical choice of α makes J^α vanish at a radius h around every site:

α_l = J(h)/K(h) = (h/w)^(2l+1)/[2(2l+1)]. (8)

By (2), each kept angular component of a screened envelope then vanishes at radius h about every site, apart from the envelope's own head K. The other sites act like grounded conducting spheres, as far as the kept components are concerned. The limit h → 0 returns the bare envelopes.

For non-overlapping hard spheres, 1 − αS is invertible. To show this, let V_i equal K_i outside its own sphere of radius h, and continue it inside as the regular solution ∝ r^l with the same value at h. With K(h) now denoting the radial factor, the slope just inside is lK(h)/h and just outside −(l+1)K(h)/h. The source −∇²V_i is therefore a surface layer of strength (2l+1)K(h)Y_L/h.

Integrate by parts. The surface term at infinity vanishes, since V falls at least as 1/r and its gradient at least as 1/r². This leaves

∫∇V_i·∇V_j d³r = ∫V_j(−∇²V_i) d³r
= h²·[(2l+1)K(h)/h]·[K(h)δ_ij − J(h)S_ij].

The last bracket is the component of V_j on sphere i. It uses the absence of overlap, because V_j must equal K_j there. Take out J(h), with K(h)/J(h) = 1/α and K(h)J(h) = (w/h)/[2(2l+1)]:

∫∇V_i·∇V_j d³r = (w/2)(α⁻¹ − S)_ij. (9)

The left side is unchanged when i and j are exchanged, so S is symmetric. For V = Σ_i u_iV_i,

uᵀ(α⁻¹ − S)u = (2/w)∫|∇V|² d³r.

This is positive unless V is constant. A constant V must be zero, since V vanishes at infinity, and then there are no surface sources and u = 0. Thus α⁻¹ − S is positive definite, and 1 − αS = α(α⁻¹ − S) is invertible.

Two s sites show how overlap can spoil this. Put t = 2w/d, so S₁₂ = −t. The even and odd combinations have S eigenvalues −t and t, which (3) turns into −t/(1 + αt) and t/(1 − αt). Half their difference and half their sum are

S^α₁₂ = −t/(1 − α²t²), S^α₁₁ = αt²/(1 − α²t²).

With α = h/(2w), αt = h/d. The transformation is singular at h = d, where the hard spheres overlap strongly.

For 0 < h < d this s-s coupling has grown in magnitude, so hard-sphere screening of two s channels alone does not shorten the range. With p or d channels kept as well, the pair becomes singular at a smaller h, though still above d/2. For weak screening, (3) expands as

S^α = S + SαS + … .

Among s channels all off-diagonal elements of S are negative. If only s channels are kept and α > 0, the second-order term between two different sites is a sum of positive paths through third sites, and it opposes the direct coupling. Paths through p or d channels of third sites can have either sign. With hard-sphere α the reduction needs surrounding atoms.

**7. Use in the LMTO Hamiltonian**

Suppose that over a limited energy range the potential function is represented by

1/P = Δ/(E − C) + γ,

with diagonal, energy-independent C, Δ > 0 and γ. Choosing α = γ removes the constant, and P^γ = (E − C)/Δ. Multiplying P^γ − S^γ by √Δ on both sides gives

√Δ(P^γ − S^γ)√Δ = E − (C + √Δ S^γ √Δ).

Within this parametrization the energies are the eigenvalues of C + √Δ S^γ √Δ, provided 1 − γS is invertible. The composition rule of part 4 produces S^γ from any other screened matrix, for instance a short-ranged one.

**8. Worked example: three wells**

Take three wells of depth 1.0 Ry with radii 2.6, 2.4 and 2.2 bohr. Their distances are d₁₂ = 5.400, d₁₃ = 5.126 and d₂₃ = 6.000 bohr, and w = 3.0 bohr. These are round model parameters. Each site has s and p channels, twelve in all. Energies are measured from the potential zero at the top of the wells, and the zero kinetic energy between the spheres is part of the model.

With h = 0.70w, equation (8) gives

α_s = 0.70/2 = 0.350,
α_p = 0.70³/6 = 0.0572.

The bare s coupling of sites 1 and 2 is −2·3.0/5.4 = −1.111. The screened value is −1.129, slightly larger in magnitude, so in this cluster the hard-sphere α does not reduce this coupling.

Between −0.95 and 1.75 Ry there are twelve eigenenergies. The lowest four are

−0.75686, −0.38452, −0.30707, 0.39736 Ry.

The lowest equals −10.298 eV. These are roots of the s, p model, not levels of the real wells. The zero kinetic energy between the spheres matters a great deal: with a decaying wave outside, the lowest level of the first well alone is at −0.309 Ry, against −0.635 Ry in the model. Roots above zero are not bound states. The example serves to test the transformation. Separate root searches of the pole-free determinant with the bare matrices, the hard-sphere α and a third α that differs in every channel give the same twelve energies. The largest bare-to-hard-sphere difference is 6×10⁻¹⁶ Ry.

A check without P or a secular determinant starts from −∇²ψ = (E + 1 Ry)ψ inside the wells, in units with ħ²/2m = 1, and ∇²ψ = 0 outside. Inverting the Laplacian gives

ψ(r) = (E + 1 Ry)∫_wells ψ(r')/(4π|r − r'|) d³r'.

Diagonalizing this integral operator in polynomials, with the same angular channels, yields 1/(E + 1 Ry). S enters its two-site integrals, but no wave matching is done. The energies agree with the bare roots within 1×10⁻¹³ Ry.

For the lowest state and the s channel of site 1, P = −1.41950. Then

1/P^α = −0.70447 − 0.35000 = −1.05447,
P^α = −0.94834.

With the null vector u of P − S scaled to unit length, the coefficient u = 0.75119 in this channel becomes, by (4) and Pu = Su,

u^α = (1 + 0.350·1.41950)·0.75119 = 1.1244.

The numbers P and u change, while the energy does not.

In the same window det(P − S) changes sign twelve times, once per state. The hard-sphere determinant changes sign fifteen times. The three additional changes are s-channel poles near 1.101, 1.201 and 1.236 Ry, where the continued well solution has its node at h. A root search that accepts every sign change would report three false states.

A zero can also be removed on purpose. Let α vanish except in the s channel of site 1, where α = 1/P at the lowest energy, −0.70447177 (the rounded −0.70447 leaves the pole slightly off the zero and changes the first ratio below to 0.96). This negative value does not describe a hard sphere, but (3) and (5) allow it. The ratio of det(P^α − S^α) 10⁻⁵ Ry above and 10⁻⁵ Ry below the eigenenergy is then 0.999, so no zero is seen. With the hard-sphere α the ratio is −1.000, as for a simple zero. The pole-free determinant also gives −1.000 with the cancelling α: the state is still there.

**9. The gain in range**

For a 135-site fcc cluster with s, p and d channels, let w be the radius of a sphere with the volume per atom. The nearest distance is 1.809w, so hard spheres with h = 0.70w do not overlap. The smallest eigenvalue of 1 − √α S √α is 0.362, positive as part 6 requires.

From the central site to its first five shells, the s-s elements are:

d/w = 1.809: bare −1.105, screened −0.484
d/w = 2.559: bare −0.782, screened −0.031
d/w = 3.134: bare −0.638, screened −0.007
d/w = 3.619: bare −0.553, screened 0.006
d/w = 4.046: bare −0.494, screened −0.0001

The root-sum-square of all elements in the s, p, d block falls from 6.71 to 0.65 between the first and fifth shells when bare, and from 6.30 to 0.005 when screened. The screened decay is not monotonic: this norm is 0.068 in the third shell and 0.098 in the fourth. A fourth-shell site lies directly behind a nearest neighbour; that this alignment causes the rise is a conjecture, not tested here.

The numerical check also integrates the field energy (9) for two s spheres at the nearest distance. Multiplied by 2/w, the integral gives 2.857 = 1/α_s for the diagonal term and 1.105 = −S_ss for the cross term.

Values computed for the example and the checks

```
scale w = 3.0 bohr, well depth = 1.0 Ry
well radii (bohr): 2.6 2.4 2.2
site 1 position (bohr): 0.0 0.0 0.0
site 2 position (bohr): 5.4 0.0 0.0
site 3 position (bohr): 1.8 4.8 0.0
distances 12, 13, 23 (bohr): 5.4000 5.1264 6.0000
hard radius / w = 0.70
alpha s, p, d: 0.350000 0.057167 0.016807
triangle S_ss(12): bare -1.111111, screened -1.128518
triangle screened on-site S_ss(11) = 1.146080
largest error of screened tail projection = 3.6e-11
search window (Ry): -0.95 to 1.75
energies (Ry): diagonalization, bare, hard-sphere, other alpha
   -0.75686304  -0.75686304  -0.75686304  -0.75686304
   -0.38451970  -0.38451970  -0.38451970  -0.38451970
   -0.30707218  -0.30707218  -0.30707218  -0.30707218
    0.39735629   0.39735629   0.39735629   0.39735629
    0.41750214   0.41750214   0.41750214   0.41750214
    0.46032545   0.46032545   0.46032545   0.46032545
    0.71920860   0.71920860   0.71920860   0.71920860
    0.74944260   0.74944260   0.74944260   0.74944260
    0.92067477   0.92067477   0.92067477   0.92067477
    1.07071632   1.07071632   1.07071632   1.07071632
    1.11990318   1.11990318   1.11990318   1.11990318
    1.21441251   1.21441251   1.21441251   1.21441251
lowest energy = -10.29765 eV
largest bare-screened difference = 5.6e-16 Ry
largest bare-diagonalization difference = 9.9e-14 Ry
sign changes of det(P-S): 12, poles 0
sign changes of screened det: 15, poles 3
  pole: site 1, l = 0, E = 1.101 Ry
  pole: site 2, l = 0, E = 1.201 Ry
  pole: site 3, l = 0, E = 1.236 Ry
lowest state, site 1 s: P = -1.419503, P_alpha = -0.948342
  1/P = -0.704472, 1/P_alpha = -1.054472
  u, s parts: 0.75119 0.53191 0.39048
  (1-alpha S)u, s parts: 1.12440 0.96644 0.89077
alpha that cancels the lowest zero = -0.704472
determinant ratio across it: usual alpha -0.99979
  cancelling alpha 0.99889, pole-free -1.00005
fcc cluster: 135 sites, 1215 channels
smallest eigenvalue of 1-sqrt(alpha) S sqrt(alpha) = 0.36204
d/w, S_ss bare, S_ss screened, block norm bare, block norm screened
     1.809400   -1.105339   -0.483870    6.710711    6.298553
     2.558878   -0.781593   -0.030922    1.908752    0.310514
     3.133972   -0.638168   -0.007094    1.093730    0.067671
     3.618800   -0.552669    0.006104    0.799217    0.097634
     4.045941   -0.494323   -0.000125    0.650617    0.004911
s-pair field energy: own 2.857143, cross 1.105339 (no unit)
```
